**Spatial truncation and ray effects in a ballistic phonon hotspot**

The program solves the scaled planar gray Boltzmann equation $\mathbf s\cdot\nabla f+\kappa f=q+\kappa u$, where $u$ is the angular mean of $f$, $\kappa$ is the domain side divided by the mean free path, and $q$ is one in the hotspot and zero elsewhere. It uses $N$ uniform ordinates and an upwind mesh with $n$ cells per side, and separates the total error with exact ray tracing and a closed-form ballistic solution. It asserts the false-diffusion variance of a pencil beam, the leading-order damping of the eightfold streaks for $n\ge80$, the condition for dark points, and ranges for the observed spatial and angular orders. It also asserts that, for $N=8$, the total error is smaller at $n=20$ than at $n=640$, and that joint refinement reduces it. The output shows this total error rising from 0.106 to 0.302 while the spatial part falls from 0.285 to 0.031. For $\kappa=0.1$ the program asserts energy balance, the source-iteration ratio and the gain from treating unscattered heat separately. That split lowers the relative error from 0.137 to 0.0011 against an integral-equation reference that shares the same unscattered field.

## Check in Python

```python
"""
Result under test: in a discrete-ordinates solution of the steady gray phonon
Boltzmann equation, total error = spatial truncation error + ray effect.
The first vanishes with the mesh width, the second only with more ordinates,
and false diffusion on a coarse mesh can hide the second.

Scaled planar model: s.grad f + kappa f = q + kappa u,  u = angular mean of f.
  lengths in the domain side L; u in Q L / v; kappa = L / mean free path
  q = 1 in a central square hotspot of side a, else 0; cold absorbing edges
  N = number of uniform ordinates; n = cells per side; h = 1/n
"""
import numpy as np
from scipy.signal import lfilter

HOT = 0.2
LOW, HIGH = 0.5 - HOT / 2, 0.5 + HOT / 2


def centres(n):
    x = (np.arange(n) + 0.5) / n
    return np.meshgrid(x, x)          # arrays indexed [iy, ix]


def hotspot(n):
    x, y = centres(n)
    return ((abs(x - 0.5) < HOT / 2) & (abs(y - 0.5) < HOT / 2)).astype(float)


def ordinates(N):
    return 2 * np.pi * (np.arange(N) + 0.5) / N


def sweep_one(source, c, s, kappa):
    """Upwind solution for one direction with c > 0 and s > 0."""
    n = source.shape[0]
    a, b = c * n, s * n
    d = a + b + kappa
    f = np.empty_like(source)
    previous = np.zeros(n)
    for j in range(n):
        previous = lfilter([1.0], [1.0, -a / d],
                           (source[j] + b * previous) / d)
        f[j] = previous
    return f


def sweep_all(source, N, kappa=0.0):
    """Angular mean of f and the power leaving through the edges."""
    n = source.shape[0]
    u, outflow = np.zeros_like(source), 0.0
    for phi in ordinates(N):
        c, s = np.cos(phi), np.sin(phi)
        ix, iy = (1 if c > 0 else -1), (1 if s > 0 else -1)
        f = sweep_one(source[::iy, ::ix], abs(c), abs(s), kappa)
        u += f[::iy, ::ix] / N
        outflow += (abs(c) * f[:, -1].sum() + abs(s) * f[-1].sum()) / (n * N)
    return u, outflow


def ray_traced(x, y, N, kappa=0.0):
    """Same ordinates, exact unscattered transport in space."""
    u = np.zeros_like(x)
    for phi in ordinates(N):
        c, s = np.cos(phi), np.sin(phi)
        x1, x2 = (x - LOW) / c, (x - HIGH) / c
        y1, y2 = (y - LOW) / s, (y - HIGH) / s
        near = np.maximum(np.maximum(np.minimum(x1, x2),
                                     np.minimum(y1, y2)), 0.0)
        far = np.maximum(np.minimum(np.maximum(x1, x2),
                                    np.maximum(y1, y2)), near)
        if kappa == 0:
            u += (far - near) / N
        else:
            u += (np.exp(-kappa * near) - np.exp(-kappa * far)) / (kappa * N)
    return u


def square_potential(x, y, side):
    """Integral of 1/distance over a square centred at the origin."""
    def corner(p, q):
        return p * np.arcsinh(q / abs(p)) + q * np.arcsinh(p / abs(q))
    b = side / 2
    return (corner(x + b, y + b) - corner(x - b, y + b)
            - corner(x + b, y - b) + corner(x - b, y - b))


def ballistic(x, y):
    return square_potential(x - 0.5, y - 0.5, HOT) / (2 * np.pi)


def norm(field):
    return np.sqrt(np.mean(field**2))


def iterate(first_source, N, kappa):
    """Source iteration; returns u, outflow, count and last change ratio."""
    u = np.zeros_like(first_source)
    old_change, ratio = None, None
    for count in range(1, 61):
        new, outflow = sweep_all(first_source + kappa * u, N, kappa)
        change = np.max(abs(new - u))
        if old_change is not None:
            ratio = change / old_change
        u, old_change = new, change
        if change < 1e-12:
            return u, outflow, count, ratio
    raise RuntimeError("source iteration did not converge")


# Model parameters and conversion to kelvin
side_m, speed, heat_capacity, power = 100e-9, 5000.0, 1.0e6, 1.0e18
kelvin = power * side_m / (speed * heat_capacity)
print(f"L = {side_m*1e9:.0f} nm, hotspot side = {HOT*side_m*1e9:.0f} nm")
print(f"v = {speed:.0f} m/s, C = {heat_capacity:.1e} J/(m^3 K)")
print(f"Q = {power:.1e} W/m^3, QL/(vC) = {kelvin:.3f} K")

# Closed form against the angular integral at the centre
centre = 2 * HOT * np.arcsinh(1.0) / np.pi
mid = np.array([0.5])
centre_rays = ray_traced(mid, mid, 4096)[0]
assert abs(centre_rays / centre - 1) < 1e-5
print(f"centre, ballistic: u = {centre:.5f} QL/v = {centre*kelvin:.4f} K")

# False diffusion of a pencil beam, measured from the sweep
n_beam, steps = 120, 100
c8, s8 = np.cos(np.pi / 8), np.sin(np.pi / 8)
pencil = np.zeros((n_beam, n_beam))
pencil[0, 0] = 1.0
beam = sweep_one(pencil, c8, s8, 0.0)
ix = np.arange(steps + 1)
iy = steps - ix
weight = beam[iy, ix] / beam[iy, ix].sum()
across = (-s8 * ix + c8 * iy) / n_beam
variance = weight @ across**2 - (weight @ across)**2
path = steps / n_beam / (c8 + s8)
spread = c8 * s8 * (c8 + s8)
predicted = path * spread / n_beam
assert abs(variance / predicted - 1) < 1e-9
print(f"beam: h = 1/{n_beam}, path = {path:.4f} L, |cs|(|c|+|s|) = {spread:.4f}")
print(f"beam variance: sweep {variance:.6f}, formula {predicted:.6f} L^2")

# Mesh refinement at eight ordinates
N0, ring_radius = 8, 0.4


def streak(u, exact, x, y):
    radius = np.hypot(x - 0.5, y - 0.5)
    ring = abs(radius - ring_radius) < 0.05
    ratio = (u / exact)[ring]
    angle = np.arctan2(y - 0.5, x - 0.5)[ring]
    return abs(np.mean(ratio * np.exp(1j * N0 * angle))) / np.mean(ratio)


print("N = 8: relative L2 errors; overlap = cosine of the two error fields")
print("n | spatial | ray | total | overlap")
meshes = (20, 40, 80, 160, 320, 640)
spatial, ray, total, overlap, damping = {}, {}, {}, {}, {}
for n in meshes:
    x, y = centres(n)
    exact, rays = ballistic(x, y), ray_traced(x, y, N0)
    u, outflow = sweep_all(hotspot(n), N0)
    assert abs(outflow / HOT**2 - 1) < 1e-10
    scale = norm(exact)
    e_space, e_ray = u - rays, rays - exact
    spatial[n], ray[n] = norm(e_space) / scale, norm(e_ray) / scale
    total[n] = norm(u - exact) / scale
    overlap[n] = np.mean(e_space * e_ray) / (norm(e_space) * norm(e_ray))
    damping[n] = streak(u, exact, x, y) / streak(rays, exact, x, y)
    print(f"{n} | {spatial[n]:.4f} | {ray[n]:.4f} | "
          f"{total[n]:.4f} | {overlap[n]:.3f}")
assert all(spatial[2 * n] < spatial[n] for n in meshes[:-1])
assert overlap[20] < 0 and total[20] < ray[20]
assert total[20] < total[640]
space_order = np.log2(spatial[320] / spatial[640])
assert 0.6 < space_order < 1.0
print(f"observed spatial order, n = 320 to 640: {space_order:.3f}")

print(f"8-fold streak damping at r = {ring_radius} L: n | sweep | estimate")
for n in (40, 80, 160, 320):
    estimate = np.exp(-spread * N0**2 / (2 * ring_radius * n))
    if n >= 80:   # leading-order estimate: narrow angular smearing
        assert abs(damping[n] - estimate) < 0.12
    print(f"{n} | {damping[n]:.3f} | {estimate:.3f}")

# A point in a dark gap, at a cell centre on every mesh used
px, py = 0.9875, 0.5125
probe_exact = ballistic(px, py)
probe_rays = ray_traced(np.array([px]), np.array([py]), N0)[0]
assert probe_rays == 0 and probe_exact > 0
print(f"probe ({px}, {py}) L: true {probe_exact*kelvin:.4f} K, "
      f"8 rays {probe_rays*kelvin:.4f} K")
probe = []
for n in (40, 120, 360, 1080):
    u, _ = sweep_all(hotspot(n), N0)
    probe.append(u[int(py * n), int(px * n)])
    print(f"probe on mesh n = {n}: {probe[-1]*kelvin:.5f} K")
assert all(b < a for a, b in zip(probe[:-1], probe[1:]))
assert probe[-1] < 0.2 * probe_exact

# Dark points and the angular-width condition
x, y = centres(200)
outside = hotspot(200) == 0
toward = np.arctan2(0.5 - y, 0.5 - x)
corner_angles = []
for cx in (LOW, HIGH):
    for cy in (LOW, HIGH):
        angle = np.arctan2(cy - y, cx - x) - toward
        corner_angles.append((angle + np.pi) % (2 * np.pi) - np.pi)
width = np.max(corner_angles, axis=0) - np.min(corner_angles, axis=0)
min_width = width[outside].min()
print(f"smallest hotspot angular width on grid: {min_width:.4f} rad")
dark = {}
for N in (8, 12, 16):
    unlit = ray_traced(x, y, N) == 0
    dark[N] = np.mean(unlit)
    assert not np.any(unlit & outside & (width > 2 * np.pi / N))
    print(f"N = {N}: spacing {2*np.pi/N:.4f} rad, dark area {100*dark[N]:.2f} %")
assert dark[8] > 0 and dark[12] > 0 and dark[16] == 0
assert min_width > 2 * np.pi / 16

# Angular refinement with exact spatial transport
x, y = centres(400)
exact = ballistic(x, y)
ray_error = {}
for N in (8, 16, 32, 64, 128, 256):
    ray_error[N] = norm(ray_traced(x, y, N) - exact) / norm(exact)
    print(f"ray error only, N = {N}: {ray_error[N]:.5f}")
angle_order = np.log(ray_error[64] / ray_error[256]) / np.log(4)
assert 1.2 < angle_order < 2.2
print(f"observed angular order, N = 64 to 256: {angle_order:.3f}")

# Joint refinement
joint = []
for n, N in ((40, 8), (80, 16), (160, 32), (320, 64)):
    exact = ballistic(*centres(n))
    u, _ = sweep_all(hotspot(n), N)
    joint.append(norm(u - exact) / norm(exact))
    print(f"joint refinement n = {n}, N = {N}: total error {joint[-1]:.4f}")
assert all(b < a for a, b in zip(joint[:-1], joint[1:]))

# Weak scattering: source iteration, integral-equation reference, splitting
kappa, n = 0.1, 40
x, y = centres(n)
unscattered = ray_traced(x, y, 4096, kappa)
nodes, weights = np.polynomial.legendre.leggauss(24)
gx, gy = np.meshgrid(0.5 + HOT / 2 * nodes, 0.5 + HOT / 2 * nodes)
jy, jx = 10, 5
distance = np.hypot(gx - x[jy, jx], gy - y[jy, jx])
area_value = (np.outer(weights, weights) * np.exp(-kappa * distance)
              / distance).sum() * (HOT / 2)**2 / (2 * np.pi)
assert abs(unscattered[jy, jx] / area_value - 1) < 1e-3

dx = x.ravel()[:, None] - x.ravel()[None, :]
dy = y.ravel()[:, None] - y.ravel()[None, :]
kernel = (square_potential(dx, dy, 1 / n)
          * np.exp(-kappa * np.hypot(dx, dy)) / (2 * np.pi))
reference = np.linalg.solve(np.eye(n * n) - kappa * kernel,
                            unscattered.ravel()).reshape(n, n)
plain, outflow, count, ratio = iterate(hotspot(n), N0, kappa)
scattered, _, _, _ = iterate(kappa * unscattered, N0, kappa)
split = unscattered + scattered
reference_scattered = reference - unscattered
plain_error = norm(plain - reference) / norm(reference)
split_error = norm(split - reference) / norm(reference)
part_error = (norm(scattered - reference_scattered)
              / norm(reference_scattered))
share = norm(reference_scattered) / norm(reference)
bound = 2 * kappa * np.arcsinh(1.0) / np.pi
assert abs(outflow / HOT**2 - 1) < 1e-9
assert ratio < bound
assert part_error < 0.2
assert split_error < 0.01 and split_error < plain_error / 10
print(f"scattering run: kappa = {kappa}, n = {n}, N = {N0}, sweeps = {count}")
print(f"iteration ratio {ratio:.4f}, continuous norm bound {bound:.4f}")
print(f"edge outflow {outflow:.6f}, heating {HOT**2:.6f} (Q L^2)")
print(f"scattered part / whole, L2: {share:.4f}")
print(f"relative error of scattered part: {part_error:.4f}")
print(f"whole-field error: plain {plain_error:.4f}, split {split_error:.5f}")
print("done: every assertion held")
```

Printed output:

```
L = 100 nm, hotspot side = 20 nm
v = 5000 m/s, C = 1.0e+06 J/(m^3 K)
Q = 1.0e+18 W/m^3, QL/(vC) = 20.000 K
centre, ballistic: u = 0.11222 QL/v = 2.2444 K
beam: h = 1/120, path = 0.6378 L, |cs|(|c|+|s|) = 0.4619
beam variance: sweep 0.002455, formula 0.002455 L^2
N = 8: relative L2 errors; overlap = cosine of the two error fields
n | spatial | ray | total | overlap
20 | 0.2846 | 0.3215 | 0.1061 | -0.946
40 | 0.2050 | 0.3227 | 0.1447 | -0.947
80 | 0.1351 | 0.3225 | 0.2081 | -0.906
160 | 0.0852 | 0.3225 | 0.2555 | -0.837
320 | 0.0519 | 0.3225 | 0.2850 | -0.760
640 | 0.0310 | 0.3225 | 0.3022 | -0.680
observed spatial order, n = 320 to 640: 0.743
8-fold streak damping at r = 0.4 L: n | sweep | estimate
40 | 0.373 | 0.397
80 | 0.621 | 0.630
160 | 0.793 | 0.794
320 | 0.890 | 0.891
probe (0.9875, 0.5125) L: true 0.2629 K, 8 rays 0.0000 K
probe on mesh n = 40: 0.10091 K
probe on mesh n = 120: 0.02070 K
probe on mesh n = 360: 0.00127 K
probe on mesh n = 1080: 0.00000 K
smallest hotspot angular width on grid: 0.3967 rad
N = 8: spacing 0.7854 rad, dark area 19.86 %
N = 12: spacing 0.5236 rad, dark area 0.97 %
N = 16: spacing 0.3927 rad, dark area 0.00 %
ray error only, N = 8: 0.32246
ray error only, N = 16: 0.08791
ray error only, N = 32: 0.03034
ray error only, N = 64: 0.01095
ray error only, N = 128: 0.00384
ray error only, N = 256: 0.00136
observed angular order, N = 64 to 256: 1.504
joint refinement n = 40, N = 8: total error 0.1447
joint refinement n = 80, N = 16: total error 0.0406
joint refinement n = 160, N = 32: total error 0.0210
joint refinement n = 320, N = 64: total error 0.0105
scattering run: kappa = 0.1, n = 40, N = 8, sweeps = 9
iteration ratio 0.0470, continuous norm bound 0.0561
edge outflow 0.040000, heating 0.040000 (Q L^2)
scattered part / whole, L2: 0.0399
relative error of scattered part: 0.0269
whole-field error: plain 0.1371, split 0.00107
done: every assertion held
```
